# Why glancing-angle growth thins out its columns: a numerical check

```python
"""
Result under test: under oblique flux, a column taller than its neighbours
takes flux from them; small height differences grow exponentially with dose, and
fully shaded columns stop for good, so the number of growing columns falls.

Model: touching columns of fixed width, periodic film cross-section, two equal
collimated beams from left and right at angle theta from the normal.
  width  column width (nm)          slope  tan(theta)
  h      column heights (nm)        dose   deposited volume / substrate area (nm)
  catch  length of the horizontal beam section caught by a column (nm)
  fed    True: all caught flux adds height; False: only flux on the top does
"""
import numpy as np


def catch_one_beam(h, slope, width):
    """Catch from the beam travelling to the right, from shadow-tip positions."""
    n = len(h)
    tip = width * np.arange(1, n + 1) + slope * h
    running = np.maximum.accumulate(np.concatenate((tip - n * width, tip)))
    return np.maximum(0.0, tip - running[n - 1:2 * n - 1])


def mean_catch(h, slope, width, fed=True):
    right = catch_one_beam(h, slope, width)
    left = catch_one_beam(h[::-1], slope, width)[::-1]
    if not fed:
        right, left = np.minimum(right, width), np.minimum(left, width)
    return 0.5 * (right + left)


def advance(h, slope, width, step, fed=True):
    """One midpoint step in dose."""
    middle = h + 0.5 * step * mean_catch(h, slope, width, fed) / width
    return h + step * mean_catch(middle, slope, width, fed) / width


def evolve(h, slope, width, dose, step, fed=True):
    for _ in range(int(round(dose / step))):
        h = advance(h, slope, width, step, fed)
    return h


def extinction_dose(h, index, slope, width, step, fed=True):
    count = 0
    while mean_catch(h, slope, width, fed)[index] > 0:
        h = advance(h, slope, width, step, fed)
        count += 1
        assert count < 100000
    return count * step


def trace_rays(h, slope, width, n_rays):
    """Follow single rays column by column; return total and top-only catch."""
    n = len(h)
    length = n * width
    x = (np.arange(n_rays) + 0.5) * length / n_rays
    col = (x // width).astype(int)
    z_in = np.full(n_rays, h.max() + 1.0)
    z_out = z_in - ((col + 1) * width - x) / slope
    total, top = np.zeros(n), np.zeros(n)
    while len(col):
        here = h[col % n]
        hit = z_out < here
        on_top = hit & (z_in >= here)
        total += np.bincount(col[hit] % n, minlength=n)
        top += np.bincount(col[on_top] % n, minlength=n)
        col = col[~hit] + 1
        z_in = z_out[~hit]
        z_out = z_in - width / slope
    return total * length / n_rays, top * length / n_rays


width, theta_deg, d0, rough = 20.0, 75.0, 0.5, 0.5
slope = np.tan(np.radians(theta_deg))
rng = np.random.default_rng(7)
print(f"column width = {width:.1f} nm, beam angle = {theta_deg:.1f} deg")
print(f"tan(theta) = {slope:.4f}")
print(f"height difference that cuts off a touching neighbour from one beam = {width/slope:.3f} nm")

# Catch formula against individual rays, with many columns partly or fully shaded
n_rays = 200000
for spread in (2.0, 10.0, 40.0):
    h = spread * rng.random(12)
    total, top = trace_rays(h, slope, width, n_rays)
    formula = catch_one_beam(h, slope, width)
    tol = 3 * 12 * width / n_rays      # a ray or so at each edge
    assert np.allclose(total, formula, rtol=0, atol=tol)
    assert np.allclose(top, np.minimum(width, formula), rtol=0, atol=tol)
    assert abs(formula.sum() - 12 * width) < 1e-9

# One raised column on a flat film: who gains and who loses, by ray tracing
h = np.full(12, 10.0)
h[5] += d0
right = trace_rays(h, slope, width, n_rays)[0]
left = trace_rays(h[::-1], slope, width, n_rays)[0][::-1]
change = 0.5 * (right + left) - width
expected = np.zeros(12)
expected[5], expected[4], expected[6] = slope*d0, -slope*d0/2, -slope*d0/2
assert np.allclose(change, expected, rtol=0, atol=3 * 12 * width / n_rays)
print(f"one column raised by {d0:.2f} nm (ray tracing, mean of both beams):")
print(f"  catch of an undisturbed column = {width:.2f} nm")
print(f"  change for raised column = {change[5]:+.3f} nm")
print(f"  change for left, right neighbour = {change[4]:+.3f}, {change[6]:+.3f} nm")

# Growth rates of ripples from the numerical Jacobian
n, eps = 12, 1e-4
jac = np.zeros((n, n))
for j in range(n):
    bump = np.zeros(n)
    bump[j] = eps
    jac[:, j] = (mean_catch(10 + bump, slope, width)
                 - mean_catch(10 - bump, slope, width)) / (2 * eps * width)
eig = np.sort(np.linalg.eigvals(jac).real)
rates = np.sort(slope / width * (1 - np.cos(2 * np.pi * np.arange(n) / n)))
assert np.allclose(eig, rates, atol=1e-7)
print(f"fastest ripple growth rate = {eig[-1]:.4f} per nm of dose")
print(f"dose for e-fold growth of that ripple = {1/eig[-1]:.3f} nm")

# Extinction doses: touching pair, then survivors at three times the pitch
step = 0.002
pair = np.array([10 + d0, 10.0])
pitch = 3 * width
spaced = np.array([100 + d0, 0, 0, 100.0, 0, 0])
pair_fed = extinction_dose(pair, 1, slope, width, step)
pair_top = extinction_dose(pair, 1, slope, width, step, fed=False)
spaced_fed = extinction_dose(spaced, 3, slope, width, step)
assert abs(pair_fed - width/(2*slope)*np.log(width/(slope*d0))) < 3 * step
assert abs(pair_top - width/slope*np.log(width/(slope*d0))) < 3 * step
assert abs(spaced_fed - width/(2*slope)*np.log(pitch/(slope*d0))) < 3 * step
later = evolve(spaced, slope, width, 20.0, 0.02, fed=False)
gap_top = later[0] - later[3]
assert abs(gap_top - d0) < 1e-9
print(f"alternating columns, initial difference {d0:.2f} nm, extinction dose:")
print(f"  touching, all flux feeds height = {pair_fed:.2f} nm")
print(f"  touching, only top flux feeds height = {pair_top:.2f} nm")
print(f"  pitch {pitch:.0f} nm, all flux feeds height = {spaced_fed:.2f} nm")
print(f"  pitch {pitch:.0f} nm, top flux only: difference after 20 nm = {gap_top:.3f} nm")

# Random film: conservation, irreversibility, shrinking population
n = 400
start = 10 + rough * rng.standard_normal(n)
h, dose, step = start.copy(), 0.0, 0.01
live = mean_catch(h, slope, width) > 0
print(f"random film: {n} columns, nominal rms roughness {rough:.2f} nm, all flux feeds height")
print("  dose (nm), live columns, mean live spacing (nm), mean live growth (nm)")
counts = [int(live.sum())]
print(f"  {dose:4.0f} {counts[0]:5d} {n*width/counts[0]:8.1f} {0.0:8.1f}")
for _ in range(40):
    h = evolve(h, slope, width, 0.5, step)
    dose += 0.5
    now = mean_catch(h, slope, width) > 0
    assert not np.any(now & ~live)          # no dead column revives
    live = now
    assert abs((h - start).mean() - dose) < 1e-8
    if abs(dose % 5) < 1e-9:
        counts.append(int(live.sum()))
        grown = (h - start)[live].mean()
        print(f"  {dose:4.0f} {counts[-1]:5d} {n*width/counts[-1]:8.1f} {grown:8.1f}")
assert counts[0] == n and counts[-1] < counts[2] < n
fine = evolve(start, slope, width, 20.0, step / 2)
assert abs(int((mean_catch(fine, slope, width) > 0).sum()) - counts[-1]) <= 4

advantage = start - 0.5 * (np.roll(start, 1) + np.roll(start, -1))
adv_live, adv_dead = advantage[live].mean(), advantage[~live].mean()
assert adv_live > 0 > adv_dead
peaks = (start > np.roll(start, 1)) & (start > np.roll(start, -1))
print("initial height minus mean of two neighbours, sorted by fate at 20 nm:")
print(f"  survivors = {adv_live:+.3f} nm, dead = {adv_dead:+.3f} nm")
print(f"  survivors that began as local peaks = {100*peaks[live].mean():.0f} %")
rank = int((start > start[live].max()).sum()) + 1
print(f"  initial height rank of the initially tallest survivor = {rank}")

# Intervention: lower the neighbours of doomed columns, or two distant columns
test_dose, cut = 8.0, 3.0
end = evolve(start, slope, width, test_dose, 0.02)
doomed = np.flatnonzero(mean_catch(end, slope, width) == 0)[:30]
assert len(doomed) == 30
saved = {}
for label, shift in (("near", 0), ("far", n // 2)):
    alive = 0
    for i in doomed:
        trial = start.copy()
        trial[(i + shift - 1) % n] -= cut
        trial[(i + shift + 1) % n] -= cut
        trial = evolve(trial, slope, width, test_dose, 0.02)
        alive += int(mean_catch(trial, slope, width)[i] > 0)
    saved[label] = alive
assert saved["near"] > 15 and saved["far"] < 3
print(f"{len(doomed)} columns dead by {test_dose:.0f} nm, rerun with two columns cut by {cut:.0f} nm:")
print(f"  alive if the two neighbours are cut = {saved['near']}")
print(f"  alive if two distant columns are cut = {saved['far']}")

# Near-normal incidence on the same film
low_deg = 15.0
low_slope = np.tan(np.radians(low_deg))
low = evolve(start, low_slope, width, 20.0, 0.02)
low_live = int((mean_catch(low, low_slope, width) > 0).sum())
assert low_live == n
print(f"same film at {low_deg:.0f} deg, live columns at 20 nm = {low_live}")

# Only top flux feeds height: selection starts, then stalls
plateau, h, done = [], start.copy(), 0.0
for target in (20.0, 150.0, 300.0):
    h = evolve(h, slope, width, target - done, 0.05, fed=False)
    done = target
    plateau.append(int((mean_catch(h, slope, width, fed=False) > 0).sum()))
assert plateau[1] == plateau[2] < n
print("same film at the glancing angle, only top flux feeds height:")
print(f"  live columns at 20, 150, 300 nm = {plateau[0]}, {plateau[1]}, {plateau[2]}")

print("no test failed")
```

Output:

```
column width = 20.0 nm, beam angle = 75.0 deg
tan(theta) = 3.7321
height difference that cuts off a touching neighbour from one beam = 5.359 nm
one column raised by 0.50 nm (ray tracing, mean of both beams):
  catch of an undisturbed column = 20.00 nm
  change for raised column = +1.866 nm
  change for left, right neighbour = -0.934, -0.933 nm
fastest ripple growth rate = 0.3732 per nm of dose
dose for e-fold growth of that ripple = 2.679 nm
alternating columns, initial difference 0.50 nm, extinction dose:
  touching, all flux feeds height = 6.36 nm
  touching, only top flux feeds height = 12.71 nm
  pitch 60 nm, all flux feeds height = 9.30 nm
  pitch 60 nm, top flux only: difference after 20 nm = 0.500 nm
random film: 400 columns, nominal rms roughness 0.50 nm, all flux feeds height
  dose (nm), live columns, mean live spacing (nm), mean live growth (nm)
     0   400     20.0      0.0
     5   392     20.4      5.1
    10   268     29.9     12.7
    15   148     54.1     27.9
    20    67    119.4     66.0
initial height minus mean of two neighbours, sorted by fate at 20 nm:
  survivors = +0.762 nm, dead = -0.153 nm
  survivors that began as local peaks = 93 %
  initial height rank of the initially tallest survivor = 1
30 columns dead by 8 nm, rerun with two columns cut by 3 nm:
  alive if the two neighbours are cut = 30
  alive if two distant columns are cut = 0
same film at 15 deg, live columns at 20 nm = 400
same film at the glancing angle, only top flux feeds height:
  live columns at 20, 150, 300 nm = 272, 162, 162
no test failed
```
